\section*{Transferring Orbital Coefficients Between Programs and Testing Them by Overlap}

\section*{What a coefficient multiplies}

\textbf{Q.} I have converged Hartree--Fock orbitals for a molecule in program A and want to use them in program B. Both use cc-pVDZ at the same geometry, so I shall copy the coefficient matrix. The basis is the same, so the numbers must mean the same thing.

\textbf{A.} Assume that both programs use the same exponents and contraction coefficients for each shell. The name alone does not guarantee this, since generally contracted functions can be recombined without changing the space they span. Even then, the name does not fix the order in which the components of a shell are listed, their signs, or, for Cartesian functions, their normalization. A coefficient has a meaning only together with the function it multiplies.

Write the real basis functions of A as a row $a=(a_1,\dots,a_N)$ and those of B as a row $b$. Suppose that they span the same space, with the nuclei and the axes placed identically. Then there is an invertible matrix $M$ with
\begin{equation}
b_\nu=\sum_\mu a_\mu M_{\mu\nu},\qquad\text{or}\qquad b=aM .
\end{equation}
If the radial functions agree up to constant factors and atoms and shells are listed in the same order, $M$ has one block per shell. If the components of each shell also agree up to order, sign and scale, each block is a permutation times signs or scale factors. The orbitals are the row $aC_A$. For B to hold the same orbitals we need
\begin{equation}
aC_A=bC_B=aMC_B .
\end{equation}
The functions $a$ are linearly independent, so their coefficients on the two sides agree: $C_A=MC_B$, hence
\begin{equation}
C_B=M^{-1}C_A .
\label{eq:transfer}
\end{equation}
Copying sets $C_B=C_A$. Program B then holds the orbitals $bC_A=aMC_A$, which differ from $aC_A$ unless $MC_A=C_A$.

\textbf{Q.} Show me this on a single shell.

\textbf{A.} Take SiC as a diatomic molecule with a bond length of 1.7~\AA, in a closed-shell restricted Hartree--Fock determinant with cc-pVDZ. This determinant is chosen for simplicity and is not claimed to be the ground state; it is not even the lowest closed-shell solution in this basis, which does not matter for a question of transfer; correlation and relativity are left out. The bond points along $(2,3,6)/7$, so that no coordinate axis is special. The highest occupied orbital is of $\pi$ type, and the equations do not fix its orientation about the bond. Its coefficients, and the largest elements of the overlap test quoted later, therefore belong to one particular run. In this orbital the d shell of carbon has these coefficients in A:
\begin{center}
\begin{tabular}{ccccc}
$xy$ & $yz$ & $z^2$ & $xz$ & $x^2-y^2$\\
$-0.00557$ & $0.01226$ & $0.00062$ & $-0.01907$ & $-0.01244$
\end{tabular}
\end{center}
Let B list the same five functions in the order $z^2,\,xz,\,yz,\,x^2-y^2,\,xy$. Its first function is the third of A, so $M_{31}=1$; likewise $M_{42}=M_{23}=M_{54}=M_{15}=1$, and the rest of the block is zero. A permutation matrix has $M^{-1}=M^T$, so the first converted coefficient is $\sum_\mu M_{\mu1}(C_A)_\mu=(C_A)_3=0.00062$. The whole converted list is
\begin{equation*}
(0.00062,\,-0.01907,\,0.01226,\,-0.01244,\,-0.00557).
\end{equation*}
A plain copy would instead multiply $z^2$ by $-0.00557$, a number that belongs to $xy$.

\section*{What the overlap test proves}

\textbf{Q.} Then I have an easy safeguard. I compute $C^TSC$ in program B. If it is the unit matrix, the orbitals have arrived intact.

\textbf{A.} Half of that is right. Let us see what the test measures. The overlap matrix of B is
\begin{equation}
(S_B)_{\mu\nu}=\int b_\mu b_\nu\,d^3r
=\sum_{\kappa\lambda}M_{\kappa\mu}\Big(\int a_\kappa a_\lambda\,d^3r\Big)M_{\lambda\nu},
\qquad S_B=M^TS_AM .
\end{equation}
Correctly converted orbitals pass, because
\begin{equation}
C_B^TS_BC_B=C_A^TM^{-T}\,M^TS_AM\,M^{-1}C_A=C_A^TS_AC_A=1 .
\end{equation}
Copied coefficients give $G=C_A^TS_BC_A$. Subtracting $1=C_A^TS_AC_A$ yields
\begin{equation}
G-1=C_A^T(S_B-S_A)C_A .
\label{eq:gram}
\end{equation}
Suppose that all $N$ orbitals are present, so that $C_A$ is square. The determinant of $C_A^TS_AC_A=1$ is $(\det C_A)^2\det S_A=1$, so $C_A$ is invertible and
\begin{equation}
S_B-S_A=C_A^{-T}(G-1)C_A^{-1}.
\end{equation}
Therefore $G=1$ if and only if $S_B=S_A$. The test compares two overlap matrices. It does not compare the functions themselves.

So a deviation from unity, beyond what the rounding of the written coefficients explains, proves a mismatch. Unity does not prove agreement: any $M\neq1$ with $M^TS_AM=S_A$ goes unseen.

Two practical points follow. The overlap matrix must be the one that B computes for its own functions; combining $C_A$ with $S_A$ gives unity whatever B does. And if you transfer only the occupied orbitals, or if A has removed near-dependent combinations, $C_A$ is not square. Then $G=1$ says only that $S_B-S_A$ vanishes between the orbitals present, which is a weaker statement.

\textbf{Q.} Does the test at least catch the reordered d shell?

\textbf{A.} For the tilted molecule it does. The largest element of $|G-1|$ is 1.04 over all orbitals and 0.075 over the occupied ones. The apparent electron number, twice the trace of the occupied block of $G$, is 19.75 instead of 20. The trace is a poorer test than the matrix, since positive and negative errors can cancel in it.

\section*{Cartesian normalization}

\textbf{Q.} Suppose that both programs use Cartesian d functions in the same order. What is left to differ?

\textbf{A.} The prefactors. Take $f(r)\,x^2$ and $f(r)\,xy$ with the same radial function $f$. The radial integrals in their squared norms are equal, so the ratio of the norms is that of the averages $\langle n_x^4\rangle$ and $\langle n_x^2n_y^2\rangle$ over directions of a unit vector $n$. An average over all directions is unchanged if $n_x$ is replaced by $(n_x+n_y)/\sqrt2$, the component along an axis turned by $45^\circ$:
\begin{align}
\langle n_x^4\rangle&=\tfrac14\langle(n_x+n_y)^4\rangle\nonumber\\
&=\tfrac14\left(\langle n_x^4\rangle+6\langle n_x^2n_y^2\rangle+\langle n_y^4\rangle\right)\nonumber\\
&=\tfrac12\langle n_x^4\rangle+\tfrac32\langle n_x^2n_y^2\rangle .
\end{align}
The terms $4n_x^3n_y$ and $4n_xn_y^3$ average to zero because they are odd in $n_y$ and $n_x$ respectively, and $\langle n_y^4\rangle=\langle n_x^4\rangle$. Hence
\begin{equation}
\langle n_x^4\rangle=3\,\langle n_x^2n_y^2\rangle .
\end{equation}
With a common prefactor that gives $xx$, $yy$ and $zz$ norm one, the functions $xy$, $xz$ and $yz$ have squared norm $1/3$. Another convention gives every component norm one. If A uses the first and B the second, then
\begin{equation}
b_{xy}=\sqrt3\,a_{xy},\qquad (C_B)_{xy}=\frac{(C_A)_{xy}}{\sqrt3},
\end{equation}
and the same holds for $xz$ and $yz$. The function grows by $\sqrt3=1.732$, so its coefficient must shrink by that factor.

This mismatch changes a diagonal element of $S$ by $1-1/3=2/3$, whatever the molecule, so the test with all orbitals sees it even for one atom. For tilted SiC the largest element of $|G-1|$ is 1.84, but over the occupied orbitals it is 0.039.

\textbf{Q.} And if A uses spherical d functions while B uses Cartesian ones?

\textbf{A.} Then the spaces differ. There are five spherical d functions and six Cartesian ones; the sum $xx+yy+zz$, with a common prefactor, is $r^2f(r)$, which has the symmetry of an s function. SiC has one d shell on each atom here, so the spherical basis has 32 functions and the Cartesian basis 34. No invertible $M$ connects them. Orbitals from the spherical set can be written exactly in the Cartesian set, but the reverse transfer is in general a projection that loses something.

\section*{Signs that the test does not see}

\textbf{Q.} You said that some mismatches go unseen. That sounds like an algebraic curiosity. Is there one that a real convention could produce?

\textbf{A.} Suppose that B multiplies each real harmonic by $(-1)^m$, where $|m|$ counts the angular oscillations about $z$. In our basis this reverses $p_x$, $p_y$, $d_{xz}$ and $d_{yz}$. The functions depend on the azimuth as $\cos m\varphi$ or $\sin m\varphi$, and $\varphi\to\varphi+\pi$ multiplies both by $(-1)^m$. The sign convention is thus the same as a rotation $R$ by $180^\circ$ about a line parallel to $z$ through each nucleus.

If both nuclei lie on the $z$ axis, these lines coincide, and $b_\mu(\mathbf r)=a_\mu(R\mathbf r)$ for every function. Changing the integration variable to $\mathbf r'=R\mathbf r$, whose Jacobian has modulus one, gives
\begin{equation}
(S_B)_{\mu\nu}=\int a_\mu(R\mathbf r)\,a_\nu(R\mathbf r)\,d^3r
=\int a_\mu(\mathbf r')\,a_\nu(\mathbf r')\,d^3r'=(S_A)_{\mu\nu}.
\end{equation}
The test gives unity although two of the three components of every p shell have the wrong sign. The copied orbitals are the true ones turned about the molecular axis. The Hamiltonian of the free molecule is unchanged by that rotation, so the energy is unchanged too.

For the tilted molecule, a rotation about one nucleus moves the other, and the argument fails. The same signs then give a deviation of 14.9 over all orbitals and 0.37 over the occupied ones. An orbital file can therefore seem to transfer well for a molecule on the $z$ axis and fail once the molecule is turned.

\textbf{Q.} So for a molecule on the axis, signs do not matter?

\textbf{A.} They do if the shells are treated differently. Let B reverse $d_{xz}$ and $d_{yz}$ but leave all p functions alone. The overlap of $d_{xz}$ on one atom with $p_x$ on the other now changes sign. Each affected element $s$ becomes $-s$, a change of $2|s|$. The largest change found is 0.783, so the largest affected overlap is $0.783/2=0.39$. The test sees this even on the axis: the deviation is 1.17 over all orbitals and 0.091 over the occupied ones.

\textbf{Q.} Your unseen case did no harm to the energy. If the test misses only harmless changes, I can still rely on it.

\textbf{A.} It can also miss harmful ones. Put one s shell and one p shell, both with exponent $\alpha=1~\mathrm{bohr}^{-2}$, on a single centre. These four functions are orthonormal in any order, so $S_B=S_A=1$ and the test passes for every reordering of the p functions. Take the orbital
\begin{equation}
\phi=0.8\,s+0.6\,p_z .
\end{equation}
Let A list the p functions as $x,y,z$ and B as $y,z,x$. The coefficients $(0.8,0,0,0.6)$ are read by B as
\begin{equation}
\phi'=0.8\,s+0.6\,p_x .
\end{equation}
The squared norm is still $0.64+0.36=1$, but the overlap of the two orbitals is $\langle\phi|\phi'\rangle=0.8^2=0.64$.

The mean position shows the damage. The density $s^2$ is proportional to $e^{-2\alpha r^2}$, a Gaussian with $\langle s|z^2|s\rangle=1/(4\alpha)$. The normalized p function is therefore $p_z=2\sqrt\alpha\,z\,s$, and
\begin{equation}
\langle s|z|p_z\rangle=2\sqrt\alpha\,\frac{1}{4\alpha}=\frac{1}{2\sqrt\alpha}=0.5~\text{bohr}.
\end{equation}
By parity $\langle s|z|s\rangle=\langle p_z|z|p_z\rangle=0$, so the cross terms alone contribute:
\begin{equation}
\langle\phi|z|\phi\rangle=2(0.8)(0.6)(0.5)=0.48~\text{bohr}.
\end{equation}
For $\phi'$ the same displacement lies along $x$, and $\langle z\rangle=0$. In a uniform electric field $F$ along $z$, the electron's interaction energy, $F\langle z\rangle$ in atomic units, falls from $0.48F$ to zero. The field singles out a direction that the overlap matrix knows nothing about.

\section*{Repair by orthonormalization, and the cure}

\textbf{Q.} When the test does fail, program B can re-orthonormalize the orbitals. Does that not repair them?

\textbf{A.} It repairs the test result. Let $C_o$ be the copied occupied columns and $G_o=C_o^TS_BC_o$. Symmetric orthonormalization replaces $C_o$ by $C_o'=C_oG_o^{-1/2}$, and since $G_o$ is symmetric,
\begin{equation}
C_o'^{\,T}S_BC_o'=G_o^{-1/2}\,G_o\,G_o^{-1/2}=1 .
\end{equation}
But $C_o'$ contains only combinations of the columns of $C_o$, so it spans the same occupied space as the copied orbitals. That space is the correct one only if $M$ maps the occupied space onto itself, as a common scale factor on all functions would. Otherwise it stays wrong, and the energy of the determinant, which depends only on that space, is in general wrong too.

For SiC the following table gives the largest deviation among occupied orbitals before this step, and the energy error after it, relative to the Hartree--Fock energy of the source orbitals in the same basis.
\begin{center}
\begin{tabular}{lcc}
misread convention & deviation & error (millihartree)\\
tilted, d order & 0.075 & 69\\
tilted, d signs & 0.068 & 63\\
tilted, p and d signs & 0.373 & 370\\
on $z$, d signs & 0.091 & 115\\
on $z$, p and d signs & 0.000 & 0\\
tilted, Cartesian norm & 0.039 & 9\\
tilted, Cartesian order & 0.110 & 57
\end{tabular}
\end{center}
The deviation does not rank the damage: 0.110 goes with 57 millihartree, but 0.075 with 69. Both deviations change when the highest occupied $\pi$ pair is turned about the bond, the first between 0.080 and 0.113 and the second between 0.058 and 0.078, so their order does not depend on the run.

If B iterates Hartree--Fock from these orbitals, it may still return to the source solution, having merely started from a poor guess, but it may also converge to a different one. The outcome depends on the algorithm, because the source determinant here is a saddle point of the closed-shell energy and not a minimum. With DIIS acceleration, six of the seven cases above return to the source energy, while the tilted case with p and d signs ends on another closed-shell solution, about 33 millihartree lower. With simple damping instead, all five tilted cases drift down towards the lower solution, and only the two cases on the axis return. If it uses them as they are, the error in general passes into properties of the determinant such as the dipole moment. It also passes into a correlation calculation, except so far as that method relaxes the orbitals itself or, like full configuration interaction in the whole basis, does not depend on their choice.

\textbf{Q.} What should I do instead?

\textbf{A.} Write down each component function of both programs, with its sign and prefactor, build $M$ from them, and apply Eq.~\eqref{eq:transfer}. Then compare orbital values at points in space. This check has no blind spot if the points are placed so that the basis functions are linearly independent on them. Their number alone is not enough: points confined to the plane $y=0$ of a molecule on the $z$ axis cannot see any function that is odd in $y$. Let $d$ be the difference between the coefficients B holds for one orbital and the correct ones. Agreement at points $\mathbf r_1,\dots,\mathbf r_N$ means
\begin{equation}
\sum_\nu b_\nu(\mathbf r_k)\,d_\nu=0,\qquad k=1,\dots,N .
\end{equation}
If the matrix $b_\nu(\mathbf r_k)$ is invertible, then $d=0$. The values for A must come from A itself, or from its documented functions, and not from a guess at its convention.

In the numerical check, the converted orbitals of all seven cases agree with the source orbitals at every grid point to about $10^{-14}$ atomic units.

\textbf{Q.} And if program A gives me no orbital values?

\textbf{A.} Compare the energy that B computes from the transferred orbitals before any iteration with the energy from A, and compare the dipole vector as well. These are again one-way tests: disagreement proves a fault, provided that both programs use the same Hamiltonian and, for the dipole of an ion, the same origin, while agreement does not prove that every orbital is right. A molecule placed in a general direction is the better trial, because a sign convention that acts as a rotation about $z$ cannot hide there as it does on the axis.

\textbf{Q.} So I may copy the matrix if $M$ is the unit matrix, and $C^TSC=1$ does not tell me that it is.

\textbf{A.} Yes. It tells you that the two overlap matrices agree, and that only when the full square set of orbitals has been tested.

\section*{Computed values}
\begin{verbatim}
SiC bond length: 1.700 angstrom
electrons: 20
basis functions, spherical d: 32
basis functions, Cartesian d: 34
RHF energy, tilted, spherical: -326.512823 hartree
RHF energy, on z, spherical: -326.512823 hartree
RHF energy, tilted, Cartesian: -326.513113 hartree
squared norm ratio xx/xy, common prefactor: 3.000000
scale factor of xy for unit norm: 1.732051
Misread coefficients; columns:
 1 max |S_B - S_A|
 2 max |C^T S_B C - 1|, all orbitals
 3 max |C^T S_B C - 1|, occupied orbitals
 4 apparent electron number
 5 energy error after re-orthonormalizing, millihartree
tilted, d order      0.4259 1.0353 0.0745 19.7475 69.431
tilted, d signs      0.5608 3.8839 0.0682 19.7402 63.447
tilted, p,d signs    0.5493 14.8576 0.3732 18.8171 369.824
on z, d signs        0.7832 1.1740 0.0907 19.6371 114.540
on z, p,d signs      0.0000 0.0000 0.0000 20.0000 0.000
tilted, Cart. norm   0.6667 1.8399 0.0391 20.1552 8.827
tilted, Cart. order  0.6987 6.7971 0.1101 19.8448 57.376
C d coefficients in highest occupied orbital, tilted:
 source order: xy yz z2 xz x2-y2
 values: -0.00557 0.01226 0.00062 -0.01907 -0.01244
 target order: z2 xz yz x2-y2 xy
 values: 0.00062 -0.01907 0.01226 -0.01244 -0.00557
largest quadrature error in S_B: 5.4e-07
largest converted-orbital point error: 1.1e-14 au
rotation test, largest error: 0.0e+00 au
hybrid: exponent 1.0 bohr^-2, c_s 0.8, c_p 0.6
hybrid squared norm after misreading: 1.000000
hybrid overlap, true with misread: 0.6400
hybrid mean position, true (x y z): 0.000 0.000 0.480 bohr
hybrid mean position, misread (x y z): 0.480 0.000 0.000 bohr
\end{verbatim}
